# Why a Phonon Cannot Decay into Phonons of Higher Phase Velocity: a numerical check

```python
"""
Result under test: a phonon (wave vector q, energy E, phase velocity c = E/|q|)
cannot decay spontaneously into phonons that all have phase velocity above c.
Reason: momentum and energy conservation together with the triangle inequality.
Quantitative form: sum(E_i) - E >= (c_min - c)|q|, c_min = slowest daughter.
Units: energies in eV, lengths in angstrom (A), hbar*velocity in eV A,
times as t/hbar in 1/eV. All parameters are round model values.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize

HARTREE = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)
c_T, c_L, q0 = 0.020, 0.035, 0.10
E_T = c_T * q0
print(f"hbar c_T = {c_T:.3f} eV A")
print(f"hbar c_L = {c_L:.3f} eV A")
print(f"parent wave number = {q0:.2f} 1/A")
print(f"transverse parent energy = {E_T:.4f} eV")

# --- Momentum selection to all orders: truncated phonon Fock space on a ring ---
modes, levels = [-2, -1, 1, 2], 3
ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)


def embed(op, place):
    out = np.eye(1)
    for j in range(len(modes)):
        out = np.kron(out, op if j == place else np.eye(levels))
    return out


lower = [embed(ladder, j) for j in range(len(modes))]
occupations = np.array(list(itertools.product(range(levels), repeat=4)))
momentum = occupations @ np.array(modes)
quantum, g3, g4, ring_time = 0.002, 1e-4, 2e-5, 500.0
start = int(np.where((occupations == [0, 0, 0, 1]).all(axis=1))[0][0])


def ring_probabilities(modulation):
    H = np.diag(quantum * (occupations @ np.abs(modes))).astype(complex)
    points = 2 * np.pi * np.arange(16) / 16
    for x in points:
        half = sum(1j * m / np.sqrt(abs(m)) * np.exp(1j * m * x) * a
                   for m, a in zip(modes, lower))
        strain = half + half.conj().T
        cube = strain @ strain @ strain
        weight = (1 + modulation * np.cos(x)) / len(points)
        H += weight * (g3 * cube + g4 * cube @ strain)
    values, vectors = np.linalg.eigh(H)
    state = vectors @ (np.exp(-1j * values * ring_time) * vectors[start].conj())
    return np.abs(state) ** 2


uniform, modulated = ring_probabilities(0.0), ring_probabilities(0.5)
wrong = momentum != momentum[start]
left_initial = 1 - uniform[start]
assert uniform[wrong].sum() < 1e-20
assert left_initial > 0.01
assert modulated[wrong].sum() > 1e-4
print(f"ring: lowest quantum = {quantum:.3f} eV")
print(f"ring: cubic coupling = {g3:.1e} eV, quartic = {g4:.1e} eV")
print(f"ring: evolution time t/hbar = {ring_time:.0f} 1/eV")
print(f"ring: probability of leaving initial state = {left_initial:.4f}")
print(f"ring: wrong-momentum probability, uniform = {uniform[wrong].sum():.1e}")
print(f"ring: same, coupling modulated by 50 % = {modulated[wrong].sum():.4f}")

# --- Energy selection: a level inside a continuum or below its lower edge ---
spacing, coupling = 1e-5, 1.2e-5


def survival(edge, count, times):
    band = edge + spacing * (np.arange(count) + 0.5)
    H = np.diag(np.concatenate(([E_T], band)))
    H[0, 1:] = H[1:, 0] = coupling
    values, vectors = np.linalg.eigh(H)
    amplitude = np.exp(-1j * np.outer(times, values)) @ vectors[0] ** 2
    return np.abs(amplitude) ** 2, band


inside, _ = survival(0.0, 400, np.array([1e4, 3e4]))
rate_numeric = np.log(inside[0] / inside[1]) / 2e4
rate_golden = 2 * np.pi * coupling ** 2 / spacing
assert abs(rate_numeric / rate_golden - 1) < 0.04  # finite band width shifts it
below, upper_band = survival(c_L * q0, 500, np.linspace(0, 3e4, 3001))
dressing = np.sum(coupling ** 2 / (upper_band - E_T) ** 2)
assert below.min() >= 1 - 4 * dressing
assert inside[1] < 0.2
print(f"continuum: level spacing = {spacing:.1e} eV, coupling = {coupling:.1e} eV")
print(f"embedded level: golden-rule rate = {rate_golden:.3e} eV")
print(f"embedded level: rate from diagonalization = {rate_numeric:.3e} eV")
print(f"embedded level: survival at t/hbar = 30000 1/eV = {inside[1]:.4f}")
print(f"level below continuum: smallest sampled survival = {below.min():.4f}")
print(f"level below continuum: lower bound = {1 - 4 * dressing:.4f}")

# --- Least energy of n longitudinal daughters with free wave vectors ---
parent_direction = np.array([1.0, 0.0, 0.0])


def daughters_energy(x):
    free = x.reshape(-1, 3)
    last = parent_direction - free.sum(axis=0)
    return (np.linalg.norm(free, axis=1).sum() + np.linalg.norm(last)) * c_L / c_T


for n in (2, 3, 4):
    best = min(minimize(daughters_energy, rng.normal(size=3 * (n - 1))).fun
               for _ in range(6)) * E_T
    assert abs(best / (c_L * q0) - 1) < 1e-5
    print(f"least energy of {n} longitudinal daughters = {best:.6f} eV")
shortfall = best - E_T
assert abs(shortfall - (c_L - c_T) * q0) < 1e-7
print(f"energy shortfall of the decay = {shortfall:.6f} eV")
print(f"energy shortfall of the decay = {shortfall / HARTREE:.4e} hartree")


# --- Search for on-shell two-phonon decays (kinematics only, no amplitudes) ---
def find_decays(bands, q, branch, s_max, fold=lambda k: k):
    """Rows: slowest and fastest daughter speed over parent speed, umklapp flag."""
    energy = bands(q)[branch]
    speed = energy / np.linalg.norm(q)
    angles = (np.arange(24) + 0.37) * 2 * np.pi / 24
    rays = np.stack([np.cos(angles), np.sin(angles)], axis=-1)
    grid = np.linspace(1e-3, 1, 120) * s_max
    found = []
    for b1, b2 in itertools.product(range(len(bands(q))), repeat=2):
        def excess(s, e):
            k = s[..., None] * e
            return bands(k)[..., b1] + bands(q - k)[..., b2] - energy
        f = excess(np.tile(grid, (24, 1)), rays[:, None, :])
        hits = np.argwhere(f[:, :-1] * f[:, 1:] < 0)
        if len(hits) == 0:
            continue
        e = rays[hits[:, 0]]
        lo, hi = grid[hits[:, 1]], grid[hits[:, 1] + 1]
        sign_lo = np.sign(excess(lo, e))
        for _ in range(50):
            mid = (lo + hi) / 2
            same = np.sign(excess(mid, e)) == sign_lo
            lo, hi = np.where(same, mid, lo), np.where(same, hi, mid)
        k1 = fold(lo[:, None] * e)
        k2 = fold(q - k1)
        v1 = bands(k1)[:, b1] / np.linalg.norm(k1, axis=1)
        v2 = bands(k2)[:, b2] / np.linalg.norm(k2, axis=1)
        umklapp = np.linalg.norm(k1 + k2 - q, axis=1) > 1e-8
        found.append(np.column_stack([np.minimum(v1, v2) / speed,
                                      np.maximum(v1, v2) / speed, umklapp]))
    return np.vstack(found) if found else np.zeros((0, 3))


# Cubic elastic plane; G = hbar^2 * elastic constant / density, in (eV A)^2
G11, G12, G44 = 12e-4, 8e-4, 5e-4


def cubic_bands(k):
    x, y = k[..., 0], k[..., 1]
    mean = (G11 + G44) * (x * x + y * y) / 2
    diff = (G11 - G44) * (x * x - y * y) / 2
    root = np.sqrt(diff ** 2 + ((G12 + G44) * x * y) ** 2)
    return np.sqrt(np.stack([np.maximum(mean - root, 0),
                             G44 * (x * x + y * y), mean + root], axis=-1))


rows = []
for angle in rng.uniform(0, 2 * np.pi, 12):
    q = q0 * np.array([np.cos(angle), np.sin(angle)])
    rows += [find_decays(cubic_bands, q, b, 4 * q0) for b in range(3)]
rows = np.vstack(rows)
assert len(rows) > 50 and rows[:, 0].max() <= 1 + 1e-8
one_faster = int(np.sum(rows[:, 1] > 1 + 1e-6))
assert one_faster > 0
print(f"cubic plane: G11, G12, G44 = {G11:.1e}, {G12:.1e}, {G44:.1e} (eV A)^2")
print(f"cubic plane: on-shell decays found = {len(rows)}")
print(f"cubic plane: largest sampled (slowest daughter speed)/c = {rows[:, 0].max():.4f}")
print(f"cubic plane: on-shell solutions with one daughter faster than parent = {one_faster}")

# Lowest-branch phonon along a cube axis, symmetric split into its own branch.
# Kinematics only: the reflection y -> -y makes the amplitude of this split vanish;
# unequal splits nearby are also on shell and are not forbidden by it.
axis_energy = cubic_bands(np.array([q0, 0.0]))[0]


def axis_excess(theta):
    k = q0 / 2 * np.array([1.0, np.tan(theta)])
    return 2 * cubic_bands(k)[0] - axis_energy


split = brentq(axis_excess, np.radians(45), np.radians(85))
k_split = q0 / 2 * np.array([1.0, np.tan(split)])
v_split = cubic_bands(k_split)[0] / np.linalg.norm(k_split)
assert v_split < axis_energy / q0
print(f"cubic lowest branch: parent hbar c = {axis_energy / q0:.5f} eV A")
print(f"cubic lowest branch: daughter half angle = {np.degrees(split):.2f} deg")
print(f"cubic lowest branch: daughter hbar c = {v_split:.5f} eV A")

# Isotropic medium with phase velocity falling with wave number
length = 2.0


def normal_bands(k):
    size = np.linalg.norm(k, axis=-1)
    return np.stack([c_T * size, c_L * size], -1) / np.sqrt(
        1 + (length * size) ** 2)[..., None]


q_axis = np.array([q0, 0.0])
decays_T = find_decays(normal_bands, q_axis, 0, 6 * q0)
decays_L = find_decays(normal_bands, q_axis, 1, 6 * q0)
assert len(decays_T) == 0 and len(decays_L) > 0
assert decays_L[:, 0].max() <= 1 + 1e-8
print(f"normal dispersion: length = {length:.1f} A")
print(f"normal dispersion: decays of transverse parent = {len(decays_T)}")
print(f"normal dispersion: decays of longitudinal parent = {len(decays_L)}")

# Collinear borderline: dispersion closes or opens the transverse split in energy
# (the exactly collinear split has zero amplitude by symmetry)
ell = 1.0


def split_excess(theta, power):
    def omega(k):
        return c_T * k * (1 + (ell * k) ** 2) ** power
    return 2 * omega(q0 / (2 * np.cos(theta))) - omega(q0)


thetas = np.linspace(0, 1.4, 300)
assert min(split_excess(t, -0.5) for t in thetas) > 0
opening = brentq(split_excess, 0, 0.5, args=(0.5,))
u = (ell * q0) ** 2
opening_formula = np.arctan(np.sqrt(2 * (np.sqrt(1 + u + u * u) - 1) / u - 1))
assert abs(opening - opening_formula) < 1e-8
print(f"borderline split: dispersion length = {ell:.1f} A")
print(f"normal: collinear energy excess = {split_excess(0, -0.5):.3e} eV")
print(f"anomalous: collinear energy excess = {split_excess(0, 0.5):.3e} eV")
print(f"anomalous: daughter half angle = {np.degrees(opening):.3f} deg")

# Square lattice: the same inequality with umklapp, vectors in the first zone
a_lat = 3.0
G_lat = 2 * np.pi / a_lat


def fold_zone(k):
    return k - G_lat * np.round(k / G_lat)


def lattice_bands(k):
    shape = 2 / a_lat * np.sqrt(np.sum(np.sin(k * a_lat / 2) ** 2, axis=-1))
    return np.stack([c_T * shape, c_L * shape], axis=-1)


parents = list(rng.uniform(-G_lat / 2, G_lat / 2, (16, 2)))
parents.append(np.array([0.45 * G_lat, 0.02 * G_lat]))
rows = np.vstack([find_decays(lattice_bands, q, b, G_lat / 2, fold_zone)
                  for q in parents for b in (0, 1)])
flips = rows[rows[:, 2] > 0.5]
assert len(flips) > 0 and rows[:, 0].max() <= 1 + 1e-8
print(f"lattice: constant = {a_lat:.1f} A")
print(f"lattice: on-shell decays = {len(rows)}, of these umklapp = {len(flips)}")
print(f"lattice: largest sampled (slowest daughter speed)/c, umklapp = {flips[:, 0].max():.4f}")


# --- Absorption escapes the rule: two transverse phonons merge into one L ---
def merge_excess(theta):
    k1 = q0 * np.array([np.cos(theta), np.sin(theta)])
    k2 = q0 * np.array([np.cos(theta), -np.sin(theta)])
    return c_L * np.linalg.norm(k1 + k2) - 2 * E_T


merge = brentq(merge_excess, 0.01, 1.5)
assert abs(merge - np.arccos(c_T / c_L)) < 1e-9
print(f"absorption: half angle for T + T -> L = {np.degrees(merge):.2f} deg")
print(f"absorption: longitudinal phonon energy = {2 * E_T:.4f} eV")
print("success")
```

Running it gives:

```
hbar c_T = 0.020 eV A
hbar c_L = 0.035 eV A
parent wave number = 0.10 1/A
transverse parent energy = 0.0020 eV
ring: lowest quantum = 0.002 eV
ring: cubic coupling = 1.0e-04 eV, quartic = 2.0e-05 eV
ring: evolution time t/hbar = 500 1/eV
ring: probability of leaving initial state = 0.2232
ring: wrong-momentum probability, uniform = 2.1e-29
ring: same, coupling modulated by 50 % = 0.0745
continuum: level spacing = 1.0e-05 eV, coupling = 1.2e-05 eV
embedded level: golden-rule rate = 9.048e-05 eV
embedded level: rate from diagonalization = 9.193e-05 eV
embedded level: survival at t/hbar = 30000 1/eV = 0.0655
level below continuum: smallest sampled survival = 0.9796
level below continuum: lower bound = 0.9705
least energy of 2 longitudinal daughters = 0.003500 eV
least energy of 3 longitudinal daughters = 0.003500 eV
least energy of 4 longitudinal daughters = 0.003500 eV
energy shortfall of the decay = 0.001500 eV
energy shortfall of the decay = 5.5124e-05 hartree
cubic plane: G11, G12, G44 = 1.2e-03, 8.0e-04, 5.0e-04 (eV A)^2
cubic plane: on-shell decays found = 2908
cubic plane: largest sampled (slowest daughter speed)/c = 0.9997
cubic plane: on-shell solutions with one daughter faster than parent = 783
cubic lowest branch: parent hbar c = 0.02236 eV A
cubic lowest branch: daughter half angle = 49.96 deg
cubic lowest branch: daughter hbar c = 0.01438 eV A
normal dispersion: length = 2.0 A
normal dispersion: decays of transverse parent = 0
normal dispersion: decays of longitudinal parent = 55
borderline split: dispersion length = 1.0 A
normal: collinear energy excess = 7.430e-06 eV
anomalous: collinear energy excess = -7.477e-06 eV
anomalous: daughter half angle = 4.937 deg
lattice: constant = 3.0 A
lattice: on-shell decays = 839, of these umklapp = 154
lattice: largest sampled (slowest daughter speed)/c, umklapp = 0.7652
absorption: half angle for T + T -> L = 55.15 deg
absorption: longitudinal phonon energy = 0.0040 eV
success
```
